# Finite image energy of a charge touching a Thomas-Fermi metal: a program that tests the result

```python
"""Image energy of a point charge q touching a Thomas-Fermi metal from vacuum.

Result under test:  W(0) = -q^2 / (12 pi eps0 lam).
Metal: z < 0, screening length lam, background permittivity 1. Vacuum: z > 0.
W(d): reversible work to bring the charge from infinity to height d.
Reduced units in the functions: length lam, energy C = q^2/(4 pi eps0 lam),
so that the claim reads W(0) = -1/3. k is the wavevector along the surface and
kappa = sqrt(k^2 + 1) the decay constant in the metal.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import struve, yv
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu


def energy_quadrature(d, background=1.0):
    """Energy at height d > 0 from the wavevector integral, k = sinh t.
    lam is defined with background 1, so the density of states is held fixed."""
    def integrand(t):
        k = np.sinh(t)
        kap = background * np.sqrt(k * k + 1 / background)
        return (k - kap) / (k + kap) * np.exp(-2 * d * k) * np.cosh(t)
    return 0.5 * quad(integrand, 0, np.arcsinh(20 / d), limit=400)[0]


def energy_closed(d):
    """Closed form with Struve and Bessel functions."""
    x = 2 * d
    g = 2 / 3 + 1 / x + 4 / x**3 - np.pi / x * (struve(2, x) - yv(2, x))
    return -0.5 * g


def energy_inside(h):
    """Energy of the charge at depth h inside the metal."""
    def integrand(k):
        kap = np.sqrt(k * k + 1)
        refl = (kap - k) / (kap + k)
        return k / kap * (1 + refl * np.exp(-2 * kap * h)) - 1
    return 0.5 * quad(integrand, 0, np.inf, limit=400)[0]


def potential_below(h):
    """Total potential at depth h under a charge in contact."""
    def integrand(k):
        kap = np.sqrt(k * k + 1)
        return 2 * k / (k + kap) * np.exp(-kap * h)
    return quad(integrand, 0, np.inf, limit=400)[0]


class RealSpaceGrid:
    """Finite volumes in spherical coordinates about the contact point,
    inside a grounded sphere of radius R; axial symmetry, no plane waves."""

    def __init__(self, nr, nt, R=40.0):
        self.R = R
        rf = 0.5 * np.sinh(np.linspace(0, np.arcsinh(2 * R), nr + 1))
        vmax = np.arcsinh(np.pi / 2 / 0.3)
        tf = np.pi / 2 + 0.3 * np.sinh(np.linspace(-vmax, vmax, nt + 1))
        rc, tc = (rf[1:] + rf[:-1]) / 2, (tf[1:] + tf[:-1]) / 2
        dr, dmu = np.diff(rf), np.cos(tf[:-1]) - np.cos(tf[1:])
        idx = np.arange(nr * nt).reshape(nr, nt)
        g_rad = np.outer(rf[1:-1]**2 / np.diff(rc), dmu)
        g_ang = np.outer(dr, np.sin(tf[1:-1]) / np.diff(tc))
        a = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
        b = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
        g = np.concatenate([g_rad.ravel(), g_ang.ravel()])
        rows = np.concatenate([a, b, a, b])
        cols = np.concatenate([a, b, b, a])
        vals = np.concatenate([g, g, -g, -g])
        n = nr * nt
        lap = coo_matrix((vals, (rows, cols)), shape=(n, n)).tocsc()
        self.g_out = np.zeros((nr, nt))
        self.g_out[-1] = R**2 * dmu / (R - rc[-1])
        self.g_out = self.g_out.ravel()
        self.minus_laplacian = (lap + diags(self.g_out)).tocsc()
        self.r = np.repeat(rc, nt)
        self.mu = np.tile(np.cos(tc), nr)
        self.vol = np.outer(rc**2 * dr, dmu).ravel()
        self.metal_vol = self.vol * (self.mu < 0)
        self.shape = (nr, nt)

    def factor(self, response):
        matrix = self.minus_laplacian + diags(self.metal_vol * response)
        return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A")

    def bare(self, d, r):
        return 1 / np.sqrt(r * r + d * d - 2 * r * d * self.mu)

    def linear_total(self, d, lu):
        """Total potential for a unit charge at height d."""
        phi0 = self.bare(d, self.r)
        rhs = -self.g_out * self.bare(d, self.R) - self.metal_vol * phi0
        return phi0 + lu.solve(rhs)

    def induced_at_contact(self, screening, charge):
        """Induced potential at the contact point from the screening charge."""
        kernel = 1 / self.r - 1 / self.R
        return -charge / self.R - 0.5 * np.sum(self.metal_vol * screening * kernel)

    def nonlinear_induced(self, charge, ef):
        """Same for the nonlinear Thomas-Fermi density, repelling charge."""
        phi0 = charge / self.r
        rhs = -self.g_out * charge / self.R
        u = np.zeros_like(phi0)
        for _ in range(60):
            left = np.maximum(1 - (u + phi0) / ef, 0)
            screening = 2 / 3 * ef * (1 - left**1.5)
            resid = self.minus_laplacian @ u + self.metal_vol * screening - rhs
            step = self.factor(np.sqrt(left)).solve(-resid)
            u = u + step
            if np.max(np.abs(step)) < 1e-8:
                break
        else:
            raise AssertionError("Newton iteration did not converge")
        left = np.maximum(1 - (u + phi0) / ef, 0)
        return self.induced_at_contact(2 / 3 * ef * (1 - left**1.5), charge)


def nonlinear_energy(grid, ef, nodes=4):
    """Work as the integral of the induced potential over the growing charge."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    return sum(wi / 2 * grid.nonlinear_induced((xi + 1) / 2, ef)
               for xi, wi in zip(x, w))


# ---- contact value: wavevector integral and real-space solution ----
def reflection(k):
    kap = np.sqrt(k * k + 1)
    return (k - kap) / (k + kap)


contact_quad = 0.5 * quad(reflection, 0, np.inf, limit=400)[0]
assert abs(contact_quad + 1 / 3) < 1e-6
fine = RealSpaceGrid(200, 120)
lu = fine.factor(np.ones_like(fine.r))
total = fine.linear_total(0.0, lu)
contact_grid = 0.5 * fine.induced_at_contact(total, 1.0)
assert abs(contact_grid * 3 + 1) < 5e-3      # grid error

# ---- potential inside the metal under the charge ----
cell = np.argmin(np.abs(fine.r.reshape(fine.shape)[:, -1] - 1.0))
depth = fine.r.reshape(fine.shape)[cell, -1]
pot_grid = total.reshape(fine.shape)[cell, -1]
pot_formula = potential_below(depth)
assert abs(pot_grid / pot_formula - 1) < 2e-2   # grid error

# ---- work from the real-space force between two heights ----
d1, d2 = 0.5, 3.0
nodes, weights = np.polynomial.legendre.leggauss(8)
work_grid = 0.0
for xi, wi in zip(nodes, weights):
    d = (d1 + d2) / 2 + (d2 - d1) / 2 * xi
    v = fine.linear_total(d, lu)
    pull = 0.5 * np.sum(fine.metal_vol * v * (d - fine.r * fine.mu)
                        * fine.bare(d, fine.r)**3)
    work_grid += wi * (d2 - d1) / 2 * pull
work_closed = energy_closed(d2) - energy_closed(d1)
assert abs(work_grid / work_closed - 1) < 1e-2  # grid error

# ---- closed form, limits, interior, background ----
for d in (0.05, 0.3, 1.0, 4.0, 10.0):
    assert abs(energy_closed(d) / energy_quadrature(d) - 1) < 1e-6
d = 0.01
near = -0.5 * (2 / 3 + d / 2 * (np.log(d) + np.euler_gamma - 0.75))
assert abs(near - energy_quadrature(d)) < 1e-4   # next term is of order d^2
assert abs(-0.25 / 11 / energy_quadrature(10.0) - 1) < 5e-4
inside_surface, inside_deep = energy_inside(0.0), energy_inside(20.0)
assert abs(inside_surface - contact_quad) < 1e-6
yukawa_limit = 0.5 * np.expm1(-1e-6) / 1e-6
assert abs(inside_deep - yukawa_limit) < 1e-5
diverging = 4e-4 * energy_quadrature(1e-4, background=2.0)
assert abs(diverging / ((1 - 2.0) / (1 + 2.0)) - 1) < 1e-2

# ---- worked example: rough aluminium density, static test charge -e ----
n_cm3, work_function, temperature, eps_trial = 1.8e23, 4.2, 300.0, 1.1
n = n_cm3 * 1e6
e, hbar, me, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
kf = (3 * np.pi**2 * n)**(1 / 3)
ef_joule = (hbar * kf)**2 / (2 * me)
ef = ef_joule / e
lam = np.sqrt(2 * eps0 * ef_joule / (3 * n * e**2))
lam_nm = lam * 1e9
C = e / (4 * np.pi * eps0 * lam)                 # eV
W0 = -e / (12 * np.pi * eps0 * lam)              # eV
assert abs(contact_grid * C / W0 - 1) < 5e-3

coarse = RealSpaceGrid(100, 60)
weak = nonlinear_energy(coarse, 1e3, nodes=2)
assert abs(weak * 3 + 1) < 1e-2                  # linear limit, coarse grid
W_nonlinear = C * nonlinear_energy(coarse, ef / C)
assert W0 < W_nonlinear < 0

q_cut = 2 * kf * lam
share = 0.5 * quad(reflection, q_cut, np.inf, limit=400)[0] / contact_quad
spill = hbar / (2 * np.sqrt(2 * me * work_function * e))
pot_one = C * potential_below(1.0)
confine = hbar**2 / (2 * me * lam**2) / e
thermal = np.pi**2 / 12 * (sc.k * temperature / ef_joule)**2

print("REDUCED UNITS: length lam, energy C = q^2/(4 pi eps0 lam)")
print(f"contact energy, wavevector integral : {contact_quad:.6f} C")
print(f"contact energy, real-space grid     : {contact_grid:.5f} C")
print(f"work {d1} to {d2} lam, grid force     : {work_grid:.5f} C")
print(f"work {d1} to {d2} lam, closed form    : {work_closed:.5f} C")
print(f"potential at depth {depth:.3f} lam, grid : {pot_grid:.4f} C/q")
print(f"potential at same depth, formula    : {pot_formula:.4f} C/q")
print(f"energy just inside the surface      : {inside_surface:.6f} C")
print(f"energy deep inside (20 lam)         : {inside_deep:.6f} C")
print(f"4 d W/(C lam), eps_b=2, d=1e-4 lam  : {diverging:.4f}")
print("EXAMPLE: rough aluminium density, test charge -e")
print(f"electron density (input)     : {n_cm3:.2e} cm^-3")
print(f"Fermi wavevector             : {kf*1e-9:.2f} nm^-1")
print(f"Fermi energy                 : {ef:.2f} eV")
print(f"screening length lam         : {lam_nm:.4f} nm")
print(f"energy scale C               : {C:.2f} eV")
print(f"contact image energy W(0)    : {W0:.3f} eV")
print(f"contact image energy W(0)    : {W0*e:.3e} J")
print(f"deep bulk value              : {inside_deep*C:.2f} eV")
print("d (nm) | W (eV) | classical (eV) | shifted by lam (eV)")
for d_nm in (0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    s = d_nm / lam_nm
    print(f"{d_nm:.2f} | {C*energy_closed(s):.3f} | "
          f"{-C/(4*s):.3f} | {-C/(4*(s+1)):.3f}")
print("NEGLECTED EFFECTS")
print(f"electron potential energy at depth lam   : {pot_one:.2f} eV")
print(f"linear density change there, |dn|/n      : {1.5*pot_one/ef:.2f}")
print(f"contact energy, nonlinear Thomas-Fermi   : {W_nonlinear:.2f} eV")
print(f"nonlinear / linear contact energy        : {W_nonlinear/W0:.3f}")
print(f"share of W(0) from k > 2 k_F             : {100*share:.1f} %")
print(f"work function (rough input)              : {work_function:.1f} eV")
print(f"spill-out decay length of density        : {spill*1e9:.4f} nm")
print(f"W at that height above the edge          : "
      f"{C*energy_closed(spill/lam):.2f} eV")
print(f"trial background permittivity (input)    : {eps_trial:.1f}")
for d_nm in (0.001, 0.01, 0.1):
    s = d_nm / lam_nm
    print(f"W at {d_nm:.3f} nm, background 1 and trial  : "
          f"{C*energy_quadrature(s):.3f}, "
          f"{C*energy_quadrature(s, eps_trial):.3f} eV")
print(f"kinetic scale hbar^2/(2 m lam^2)         : {confine:.1f} eV")
print(f"temperature (input)                      : {temperature:.0f} K")
print(f"relative thermal change of screening     : {thermal:.1e}")
print("PASS")
```

Output:

```
REDUCED UNITS: length lam, energy C = q^2/(4 pi eps0 lam)
contact energy, wavevector integral : -0.333333 C
contact energy, real-space grid     : -0.33331 C
work 0.5 to 3.0 lam, grid force     : 0.11405 C
work 0.5 to 3.0 lam, closed form    : 0.11416 C
potential at depth 0.989 lam, grid : 0.4382 C/q
potential at same depth, formula    : 0.4382 C/q
energy just inside the surface      : -0.333333 C
energy deep inside (20 lam)         : -0.500000 C
4 d W/(C lam), eps_b=2, d=1e-4 lam  : -0.3334
EXAMPLE: rough aluminium density, test charge -e
electron density (input)     : 1.80e+23 cm^-3
Fermi wavevector             : 17.47 nm^-1
Fermi energy                 : 11.62 eV
screening length lam         : 0.0488 nm
energy scale C               : 29.52 eV
contact image energy W(0)    : -9.840 eV
contact image energy W(0)    : -1.577e-18 J
deep bulk value              : -14.76 eV
d (nm) | W (eV) | classical (eV) | shifted by lam (eV)
0.02 | -5.624 | -18.000 | -5.234
0.05 | -3.736 | -7.200 | -3.644
0.10 | -2.439 | -3.600 | -2.420
0.20 | -1.450 | -1.800 | -1.447
0.50 | -0.656 | -0.720 | -0.656
1.00 | -0.343 | -0.360 | -0.343
NEGLECTED EFFECTS
electron potential energy at depth lam   : 12.67 eV
linear density change there, |dn|/n      : 1.63
contact energy, nonlinear Thomas-Fermi   : -6.51 eV
nonlinear / linear contact energy        : 0.661
share of W(0) from k > 2 k_F             : 20.9 %
work function (rough input)              : 4.2 eV
spill-out decay length of density        : 0.0476 nm
W at that height above the edge          : -3.84 eV
trial background permittivity (input)    : 1.1
W at 0.001 nm, background 1 and trial  : -9.223, -25.766 eV
W at 0.010 nm, background 1 and trial  : -6.904, -8.202 eV
W at 0.100 nm, background 1 and trial  : -2.439, -2.486 eV
kinetic scale hbar^2/(2 m lam^2)         : 16.0 eV
temperature (input)                      : 300 K
relative thermal change of screening     : 4.1e-06
PASS
```
